# Adatom diffusion to steps: the length that moves with potential

**Lecturer:** Silver is deposited on a vicinal Ag(111) electrode from silver nitrate solution. Parallel steps lie $2x_0$ apart, and $x=0$ is the middle of a terrace. The current is positive for dissolution, and the overpotential $\eta$ is the electrode potential minus its equilibrium value, so deposition has $\eta<0$ and $i<0$.

**Student:** And the premises?

**Lecturer:** There are six.

1. An ion of charge number $z$ is discharged on the terrace and becomes a neutral adatom. For Ag⁺, $z=1$.
2. The adatoms are dilute, so the deposition rate does not depend on their concentration $\Gamma$, while the dissolution rate is proportional to $\Gamma$.
3. The steps are equilibrium sinks and sources. Incorporation of a neutral adatom transfers no charge, so $\Gamma(\pm x_0)=\Gamma_0$ at every $\eta$, where $\Gamma_0$ is the equilibrium concentration.
4. The profile is steady, the steps count as fixed, and no islands nucleate on the terraces.
5. The ion concentration at the surface keeps its equilibrium value, there is no ohmic drop, and direct discharge at the steps is left out.
6. The surface diffusion coefficient $D_s$ and the exchange current density $i_0$ of the terrace reaction do not depend on $\eta$.

With $f=zF/RT$ and the transfer coefficient $\alpha$ of dissolution, $0<\alpha<1$, the local current density is

$$i(x)=i_0\left[\frac{\Gamma(x)}{\Gamma_0}\,e^{\alpha f\eta}-e^{-(1-\alpha)f\eta}\right].$$

**Student:** I want the current density averaged over the terrace, at 298 K and $\eta=$ −100 mV.

**Lecturer:** Then we need a model surface. All of these parameters are assumed: $\alpha=$ 0.5, $i_0=$ 10 mA/cm², $D_s=$ 10⁻⁷ cm²/s, $\Gamma_0=$ 10⁻¹² mol/cm² and $x_0=$ 50 nm. The numbers that follow belong to this model.

## The attempt, which is wrong

**Lecturer:** Read out your attempt. It is wrong, and its final current is wrong too, so nobody should copy it.

**Student:** I still think it holds up. In the steady state, diffusion balances the net exchange with the solution:

$$D_s\frac{d^2\Gamma}{dx^2}=\frac{i(x)}{zF}.\tag{W1}$$

I set $u=\Gamma/\Gamma_0$ and divide by the factor in front of $u$. The coefficient of $u''$ is then the square of the penetration length, and I know that length from equilibrium:

$$L_0^2\,\frac{d^2u}{dx^2}=u-e^{-f\eta},\qquad L_0=\sqrt{\frac{zFD_s\Gamma_0}{i_0}}.\tag{W2}$$

With $u(\pm x_0)=1$ the solution is

$$u_w(x)=e^{-f\eta}+\left(1-e^{-f\eta}\right)\frac{\cosh(x/L_0)}{\cosh(x_0/L_0)}.\tag{W3}$$

I put this into the local rate law and average over the terrace:

$$i_w=i_0\left[e^{\alpha f\eta}-e^{-(1-\alpha)f\eta}\right]\frac{L_0}{x_0}\tanh\frac{x_0}{L_0}.\tag{W4}$$

The length is $L_0=$ 9.82 nm, and the current density is $i_w=$ −13.5 mA/cm².

**Lecturer:** That last value is the wrong answer.

## The symptom

**Student:** What gives it away? It vanishes at $\eta=0$, it has the right sign, and the integration is clean.

**Lecturer:** The integration is clean. Now count the same current a second way. The net silver deposited on the terrace has to leave through the steps. Integrate (W1) from $0$ to $x_0$. By symmetry $\Gamma'(0)=0$, so

$$\frac{1}{x_0}\int_0^{x_0}i(x)\,dx=\frac{zFD_s}{x_0}\,\Gamma'(x_0).$$

The left side is the average of the rate law. The right side is the diffusion flux at the step, expressed as a current density. Try your profile on the right side.

**Student:** The derivative of (W3) at $x_0$ is $(1-e^{-f\eta})\tanh(x_0/L_0)/L_0$. With $zFD_s\Gamma_0=i_0L_0^2$ I get

$$i_{\text{step}}=i_0\left(1-e^{-f\eta}\right)\frac{L_0}{x_0}\tanh\frac{x_0}{L_0}.$$

That isn't (W4).

**Lecturer:** Take out the common factors:

$$\frac{i_{\text{step}}}{i_w}=e^{-\alpha f\eta}.$$

Here the ratio is 7.01. The step count gives −94.5 mA/cm², while the terrace count gives −13.5 mA/cm².

**Student:** Two counts that disagree could mean that one of them is right. Perhaps I should keep the step count.

**Lecturer:** Compare it with the supply. The deposition term of the rate law delivers ions at a rate whose magnitude is $i_0e^{-(1-\alpha)f\eta}=$ 70.1 mA/cm². Your steps would take up more silver than the solution delivers to the terrace. In a steady state without another source that is impossible.

**Student:** Then the terrace count survives.

**Lecturer:** No. It was computed from the same profile, and that profile fails the balance (W1). A profile that satisfies the balance makes the two counts equal. Yours does so at $\eta=0$, where the ratio $e^{-\alpha f\eta}$ is 1.

## The faulty line

**Student:** So which line is it?

**Lecturer:** (W2). Write the balance with nothing divided out:

$$zFD_s\Gamma_0\,\frac{d^2u}{dx^2}=i_0\left[e^{\alpha f\eta}u-e^{-(1-\alpha)f\eta}\right].$$

What stands in front of $u$ on the right?

**Student:** $i_0e^{\alpha f\eta}$.

**Lecturer:** You divided the right side by all of that, which is how $u-e^{-f\eta}$ arose. You divided the left side by $i_0$ alone. The exponential is missing there.

**Student:** I left it out on purpose. The penetration length says how far adatoms diffuse. Diffusion of neutral adatoms has no charge-transfer step, and you said yourself that $D_s$ doesn't depend on potential.

**Lecturer:** The length contains a second quantity, the time an adatom has before it dissolves. The number dissolved per area and time is

$$\frac{i_0e^{\alpha f\eta}}{zF}\,\frac{\Gamma}{\Gamma_0}=\frac{\Gamma}{\tau},\qquad \tau=\frac{zF\Gamma_0}{i_0}\,e^{-\alpha f\eta}.$$

The penetration length is $L=\sqrt{D_s\tau}$. The potential leaves $D_s$ alone and changes $\tau$. In the model $\tau$ is 9.65 × 10⁻⁶ s at equilibrium and 6.76 × 10⁻⁵ s at −100 mV.

**Student:** So a deposition overpotential makes the adatom live longer.

**Lecturer:** Longer with respect to dissolution, yes. It can then reach a step from farther away.

## The mended derivation

**Student:** Let me redo it. I divide both sides by $i_0e^{\alpha f\eta}$:

$$L^2\,\frac{d^2u}{dx^2}=u-e^{-f\eta},\qquad L=\sqrt{\frac{zFD_s\Gamma_0}{i_0}}\;e^{-\alpha f\eta/2}=L_0\,e^{-\alpha f\eta/2}.\tag{1}$$

The factor 2 in the exponent comes from the square root.

**Lecturer:** Good. Now solve it.

**Student:** A constant particular solution is $u=e^{-f\eta}$. The homogeneous solution that is even in $x$ is $\cosh(x/L)$. The condition $u(\pm x_0)=1$ fixes its amplitude:

$$u(x)=e^{-f\eta}+\left(1-e^{-f\eta}\right)\frac{\cosh(x/L)}{\cosh(x_0/L)}.\tag{2}$$

The rate law contains the difference $u-e^{-f\eta}$, so

$$i(x)=i_0e^{\alpha f\eta}\left(1-e^{-f\eta}\right)\frac{\cosh(x/L)}{\cosh(x_0/L)}.$$

The average of the hyperbolic ratio is

$$\frac1{x_0}\int_0^{x_0}\frac{\cosh(x/L)}{\cosh(x_0/L)}\,dx=\frac{L}{x_0}\tanh\frac{x_0}{L}.$$

That gives

$$\boxed{\,i=i_0\left[e^{\alpha f\eta}-e^{-(1-\alpha)f\eta}\right]\frac{L}{x_0}\tanh\frac{x_0}{L}\,}\tag{3}$$

with $L$ from (1).

**Lecturer:** Repeat the step count before you trust it.

**Student:** The flux at the step now gives

$$\frac{zFD_s}{x_0}\Gamma'(x_0)=\frac{i_0L_0^2}{x_0L}\left(1-e^{-f\eta}\right)\tanh\frac{x_0}{L}.$$

From (1), $L_0^2=L^2e^{\alpha f\eta}$. With that, the expression turns into (3). The counts agree.

**Lecturer:** At −100 mV the length is $L=$ 26.0 nm, and the current density is $i=$ −34.2 mA/cm².

## Why the slip stays hidden near equilibrium

**Student:** I have one more defence. I compared my formula with a small-signal calculation, and the slope at $\eta=0$ was right.

**Lecturer:** It was. Both formulas have

$$\left.\frac{di}{d\eta}\right|_{\eta=0}=i_0f\,\frac{L_0}{x_0}\tanh\frac{x_0}{L_0}.$$

The bracket in (3) is already of first order in $\eta$. The change of $L$ is also of first order, so it enters the current at order $\eta^2$. A test of the slope at equilibrium therefore can't detect this slip.

**Student:** Then what is a test that can?

**Lecturer:** Strong dissolution. For $f\eta\gg1$ and $x_0\gg L$ the deposition term drops out, the hyperbolic tangent tends to 1, and

$$i\to i_0\,\frac{L_0}{x_0}\,e^{\alpha f\eta/2}.$$

The logarithmic slope $d\ln i/d\eta$ is $\alpha f/2$. Your formula has the slope $\alpha f$ there. If you fitted your slope to a current obeying (3), you would report a transfer coefficient of 0.25 where the model has 0.5.

## Which process controls the rate

**Student:** Does the slip change the physics, or just a number?

**Lecturer:** It changes the control regime. Take the two limits of (3).

- For $x_0\ll L$ the factor $(L/x_0)\tanh(x_0/L)$ tends to 1. The bare charge-transfer law remains, and the step spacing drops out. This is charge-transfer control.
- For $x_0\gg L$ the factor tends to $L/x_0$. The current is proportional to the number of steps per length, $1/(2x_0)$. This is step-density control.

**Student:** My $x_0/L_0$ is 5.09, so the surface is on the step-density side.

**Lecturer:** At equilibrium, yes. With the moving length, $x_0/L$ is 1.92 at −100 mV. The two lengths become equal at

$$\eta_c=-\frac{2}{\alpha f}\ln\frac{x_0}{L_0},$$

which is −167 mV in the model. As $\eta$ becomes still more negative, $L$ keeps growing and the factor approaches 1, so deposition moves toward charge-transfer control. With $L_0$ frozen, your surface could never make that passage.

**Student:** And on the dissolution side?

**Lecturer:** There $L$ shrinks as $\eta$ rises, so the surface moves further into step-density control. All of this holds under the six premises.

## The size of the error

**Student:** How far off was I, then?

**Lecturer:** Divide (W4) by (3). The brackets cancel:

$$\frac{i_w}{i}=\frac{L_0\tanh(x_0/L_0)}{L\tanh(x_0/L)}.\tag{4}$$

**Student:** Can I bound that without knowing $x_0$?

**Lecturer:** Yes. For deposition $L>L_0$, so $x_0/L_0>x_0/L$. Since $\tanh$ rises, the ratio of the two tangents exceeds 1, and $i_w/i$ exceeds $L_0/L=e^{\alpha f\eta/2}$. For the other bound put $q=x_0/L$ and differentiate:

$$\frac{d}{dq}\,\frac{\tanh q}{q}=\frac{2q-\sinh 2q}{2q^2\cosh^2q}<0\qquad(q>0),$$

because $\sinh 2q>2q$. The factor $(\tanh q)/q$ therefore falls with $q$, and your larger $q$ gives the smaller factor. Together,

$$e^{\alpha f\eta/2}<\frac{i_w}{i}<1\qquad(\eta<0).$$

For dissolution both inequalities reverse.

**Student:** So I underestimate the magnitude in deposition and overestimate it in dissolution.

**Lecturer:** Here is the model surface at four overpotentials, with current densities in mA/cm²:

| $\eta$ / mV | $L$ / nm | $i$ from (3) | $i_w$ from (W4) | $i_w/i$ |
|---:|---:|---:|---:|---:|
| −100 | 26.0 | −34.2 | −13.5 | 0.394 |
| −50 | 16.0 | −7.23 | −4.46 | 0.617 |
| −25 | 12.5 | −2.54 | −1.99 | 0.784 |
| 50 | 6.04 | 2.74 | 4.46 | 1.63 |

**Student:** At −100 mV I lost more than half of the current.

**Lecturer:** You lost 60.6 percent of its magnitude. The lower bound on the ratio there is 0.378, and your ratio of 0.394 lies above it.

**Student:** Could I repair my old answer by multiplying it by $L/L_0$?

**Lecturer:** In the limit where $x_0$ is much larger than both $L$ and $L_0$, yes, because both tangents then tend to 1. In general the tangents differ. At −100 mV your repair would give −35.7 mA/cm², which is larger in magnitude than the result of (3). Put $L(\eta)$ in both places where the length occurs: in front of the tangent and inside it.